**Trap depth from the gate-voltage slope of capture and emission times**

For an oxide electron trap in equilibrium with the channel, τc/τe = ½ exp[(E_T − E_F)/kT], and the slope S = −(kT/q) d ln(τc/τe)/dV_G obeys 1 − S = (1 − s) C_g/C_ox. Here τc and τe are the mean capture and emission times, E_T is the trap level, E_F the channel Fermi level, s the fraction of a change in oxide voltage that drops between silicon and trap, and C_g and C_ox the gate and oxide capacitances. The program asserts the time ratio against explicit sums over vibrational states and against dwell times in a four-state Markov chain. It asserts the slope law and the recovered depth on a grid solution of Poisson's equation through the whole stack, with and without fixed charge. Energy-resolved rate integrals must reproduce the slopes for exchange with the channel and with the gate, and sampled dwell times must reproduce the counting error. For a trap 0.6 nm deep in a 1 nm SiO2 / 4 nm HfO2 stack, the full inversion returns 0.600 nm, while slope times physical thickness gives 2.0 nm. The output also sizes gate exchange, carrier degeneracy, confinement, temperature and drain bias; the estimate for a trap at 2.0 nm shows the gate dominating emission, so the channel formula does not apply there.

## Check in Python

```python
# Result under test: for an oxide electron trap in equilibrium with the channel,
#   tau_c/tau_e = (1/2) exp((E_T - E_F)/kT),
#   S = -(kT/q) d ln(tau_c/tau_e)/dV_G,   1 - S = (1 - s)(1 - beta) = (1 - s) C_g/C_ox.
# s: fraction of a change in oxide voltage that drops between silicon and trap,
# beta: d(surface potential)/dV_G, C_g: gate capacitance, C_ox: oxide capacitance.
# Units: nm, V, eV, K, charge in e, densities in nm^-3. Channel Fermi level = 0.
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.linalg import eigh, solve_banded
from scipy.optimize import brentq
from scipy.special import expit, gamma

KB = const.k / const.e
EPS0 = const.epsilon_0 / const.e * 1e-9
HBAR2_M = const.hbar**2 / const.m_e / const.e * 1e18      # eV nm^2
TEMP = 300.0
KT = KB * TEMP

# Rough typical parameters of a silicon / SiO2 / HfO2 / metal stack
K_SI, K_IL, K_HK = 11.7, 3.9, 20.0
T_IL, T_HK = 1.0, 4.0
EPS_SI, EPS_IL, EPS_HK = K_SI * EPS0, K_IL * EPS0, K_HK * EPS0
T_OX = T_IL + T_HK
C_OX = 1 / (T_IL / EPS_IL + T_HK / EPS_HK)
EOT = EPS_IL / C_OX
ACCEPTORS = 5e-4             # 5e17 cm^-3
GAP = 1.12
GATE_BELOW_EC = 0.30         # gate Fermi level below silicon band edge, vacuum aligned
TRAP_ABOVE_EC = 0.20         # trap level above silicon band edge at flat band
X_TRAP = 0.6
VG_WORK = 0.9
REORG = 2.0                  # reorganisation energy of the trap
OFFSET_IL, OFFSET_HK = 3.1, 1.5
MASS_IL, MASS_HK = 0.5, 0.2
GATE_DOS_FACTOR = 30.0       # metal density of states relative to the channel


def bulk(temp):
    """Bulk silicon: kT, Nc, n0, p0, Ec - E_F, flat-band voltage."""
    kt = KB * temp
    nc = 0.029 * (temp / 300)**1.5
    nv = 0.031 * (temp / 300)**1.5
    ni2 = nc * nv * np.exp(-GAP / kt)
    p0 = ACCEPTORS / 2 + np.sqrt(ACCEPTORS**2 / 4 + ni2)
    n0 = ni2 / p0
    ec = kt * np.log(nc / n0)
    return kt, nc, n0, p0, ec, GATE_BELOW_EC - ec


def fermi_integral(eta, order):
    t = np.linspace(0, 9, 1801)
    y = 2 * t**(2 * order + 1) * expit(eta - t**2)
    return trapezoid(y, t) / gamma(order + 1)


def surface_field(psi, temp, degenerate):
    """First integral of Poisson's equation: surface field and |charge density|."""
    kt, nc, n0, p0, ec, _ = bulk(temp)
    if degenerate:
        n = nc * fermi_integral((psi - ec) / kt, 0.5)
        n_int = nc * kt * (fermi_integral((psi - ec) / kt, 1.5)
                           - fermi_integral(-ec / kt, 1.5))
    else:
        n = n0 * np.exp(psi / kt)
        n_int = n0 * kt * np.expm1(psi / kt)
    work = p0 * kt * np.expm1(-psi / kt) + n_int + ACCEPTORS * psi
    return np.sqrt(2 * work / EPS_SI), n + ACCEPTORS - p0 * np.exp(-psi / kt)


def surface_state(vg, temp=TEMP, degenerate=False):
    """Surface potential, oxide voltage and beta at gate voltage vg."""
    vfb = bulk(temp)[5]

    def mismatch(psi):
        return vfb + psi + EPS_SI * surface_field(psi, temp, degenerate)[0] / C_OX - vg
    psi = brentq(mismatch, 1e-2, 1.7, xtol=1e-13)
    field, charge = surface_field(psi, temp, degenerate)
    return psi, vg - vfb - psi, 1 / (1 + charge / field / C_OX)


def fraction_from_depth(x):
    return C_OX * (min(x, T_IL) / EPS_IL + max(x - T_IL, 0) / EPS_HK)


def depth_from_fraction(s):
    x = s * EPS_IL / C_OX
    return x if x <= T_IL else T_IL + (s / C_OX - T_IL / EPS_IL) * EPS_HK


# ---- Test 1: multiphonon rates summed over vibrational states -------------
def phonon_log_ratio(huang_rhys, electron_temp, delta_e=0.03, mu=0.01):
    """ln(k_emission/k_capture), capture rate, and closed formula for the ratio."""
    size, w_empty, freq_ratio = 200, 0.060, 0.8
    a = np.diag(np.sqrt(np.arange(1.0, size)), 1)
    q = (a + a.T) / np.sqrt(2)
    p2 = -(a - a.T) @ (a - a.T) / 2
    dq = q - np.sqrt(2 * huang_rhys) * np.eye(size)
    e_full, vec = eigh(w_empty * (p2 + freq_ratio**2 * dq @ dq) / 2)
    e_empty = w_empty * (np.arange(size) + 0.5)
    energy = delta_e + e_full[None, :] - e_empty[:, None]   # electron energy needed
    coupling = np.where(energy > 0, np.exp(np.minimum(energy, 2) / 0.3), 0) * vec**2
    pop_empty = np.exp(-e_empty / KT)
    pop_full = np.exp(-e_full / KT)
    pop_empty /= pop_empty.sum()
    pop_full /= pop_full.sum()
    arg = (energy - mu) / (KB * electron_temp)
    capture = 2 * np.sum(pop_empty[:, None] * coupling * expit(-arg))
    emission = np.sum(pop_full[None, :] * coupling * expit(arg))
    z_ratio = np.sinh(w_empty / 2 / KT) / np.sinh(freq_ratio * w_empty / 2 / KT)
    level = delta_e - KT * np.log(z_ratio)
    return np.log(emission / capture), capture, -np.log(2) + (level - mu) / KT


ratio_10, capture_10, formula_10 = phonon_log_ratio(10, TEMP)
ratio_20, capture_20, formula_20 = phonon_log_ratio(20, TEMP)
ratio_hot = phonon_log_ratio(10, 450.0)[0]
assert abs(ratio_10 - formula_10) < 1e-6 and abs(ratio_20 - formula_20) < 1e-6
assert capture_10 / capture_20 > 10
assert abs(ratio_hot - ratio_10) > 0.05

# ---- Test 2: dwell times with metastable configurations -------------------
rng = np.random.default_rng(7)
free = np.array([0.0, 2.0, 1.0, 3.0])       # two empty, two filled, in kT
top = rng.uniform(5, 9, (4, 4))
top = (top + top.T) / 2
rate = np.exp(free[:, None] - top)
np.fill_diagonal(rate, 0)
weight = np.exp(-free)


def mean_dwell(inside, outside):
    gen = rate[np.ix_(inside, inside)] - np.diag(rate[inside].sum(axis=1))
    entry = weight[outside] @ rate[np.ix_(outside, inside)]
    return entry / entry.sum() @ np.linalg.solve(-gen, np.ones(len(inside)))


dwell_ratio = mean_dwell([0, 1], [2, 3]) / mean_dwell([2, 3], [0, 1])
weight_ratio = weight[:2].sum() / weight[2:].sum()
assert abs(dwell_ratio / weight_ratio - 1) < 1e-10

# ---- Test 3: Poisson equation solved on a grid through the whole stack ----
grid = np.concatenate([-120 * np.linspace(1, 0, 601)**2,
                       np.linspace(0, T_IL, 21)[1:],
                       T_IL + np.linspace(0, T_HK, 21)[1:]])
step = np.diff(grid)
middle = (grid[1:] + grid[:-1]) / 2
link = np.where(middle < 0, EPS_SI, np.where(middle < T_IL, EPS_IL, EPS_HK)) / step
si_step = np.where(middle < 0, step, 0)
volume = (si_step[1:] + si_step[:-1]) / 2


def solve_stack(vg, sheet=0.0):
    """Potential on the grid; sheet = fixed charge at the SiO2/HfO2 interface."""
    kt, _, n0, p0, _, vfb = bulk(TEMP)
    phi = np.where(grid < 0, 0.9 * np.maximum(1 + grid / 50, 0)**2, 0.9)
    phi[0], phi[-1] = 0.0, vg - vfb
    fixed = np.zeros(len(grid) - 2)
    fixed[np.argmin(abs(grid - T_IL)) - 1] = sheet
    for _ in range(400):
        inner = phi[1:-1]
        n, p = n0 * np.exp(inner / kt), p0 * np.exp(-inner / kt)
        flux = link * np.diff(phi)
        residual = np.diff(flux) + volume * (p - n - ACCEPTORS) + fixed
        band = np.zeros((3, len(inner)))
        band[0, 1:] = link[1:-1]
        band[1] = -link[1:] - link[:-1] - volume * (p + n) / kt
        band[2, :-1] = link[1:-1]
        change = solve_banded((1, 1), band, -residual)
        phi[1:-1] += np.clip(change, -0.1, 0.1)
        if np.max(abs(change)) < 1e-9:
            return phi
    raise AssertionError("Poisson solver did not converge")


DV = 0.002
worst_law = worst_beta = worst_depth = 0.0
for vg in (0.5, 0.9):
    for sheet in (0.0, 0.02):
        up, down = solve_stack(vg + DV, sheet), solve_stack(vg - DV, sheet)
        slope_phi = (up - down) / (2 * DV)
        c_gate = link[-1] * (slope_phi[-1] - slope_phi[-2])
        if sheet == 0.0:
            beta_grid = np.interp(0.0, grid, slope_phi)
            worst_beta = max(worst_beta, abs(beta_grid - surface_state(vg)[2]))
        for x in (0.3, 0.6, 2.0, 3.5):
            s_meas = np.interp(x, grid, slope_phi)
            law = (1 - fraction_from_depth(x)) * c_gate / C_OX
            worst_law = max(worst_law, abs(1 - s_meas - law))
            found = depth_from_fraction(1 - (1 - s_meas) * C_OX / c_gate)
            worst_depth = max(worst_depth, abs(found - x))
assert worst_law < 1e-4 and worst_beta < 3e-3 and worst_depth < 5e-3


# ---- Test 4: slopes from energy-resolved rates, channel and gate ----------
def reservoir_rates(vg, phi, x_trap, level, gate):
    """Capture and emission rates (common arbitrary unit) with one reservoir."""
    ec = bulk(TEMP)[4]
    start, end = (x_trap, T_OX) if gate else (0.0, x_trap)
    dx = (end - start) / 200
    path = start + dx * (np.arange(200) + 0.5)
    offset = np.where(path < T_IL, OFFSET_IL, OFFSET_HK)
    mass = np.where(path < T_IL, MASS_IL, MASS_HK)
    barrier = ec + offset - np.interp(path, grid, phi)
    if gate:
        energy, mu, dos = np.linspace(-vg - 0.8, 1.0, 1501), -vg, GATE_DOS_FACTOR
    else:
        edge = ec - np.interp(0.0, grid, phi)
        energy, mu, dos = np.linspace(edge, edge + 1.0, 1001), 0.0, 1.0
    height = np.maximum(barrier[None, :] - energy[:, None], 0)
    decay = 2 * dx * np.sum(np.sqrt(2 * mass * height / HBAR2_M), axis=1)
    gap = energy - level
    arg = (energy - mu) / KT
    cap = expit(-arg) * np.exp(-decay - (REORG - gap)**2 / (4 * REORG * KT))
    emi = expit(arg) * np.exp(-decay - (REORG + gap)**2 / (4 * REORG * KT))
    return 2 * dos * trapezoid(cap, energy), dos * trapezoid(emi, energy)


def log_ratio_from_rates(vg, gate):
    phi = solve_stack(vg)
    level = bulk(TEMP)[4] + TRAP_ABOVE_EC - np.interp(X_TRAP, grid, phi)
    cap, emi = reservoir_rates(vg, phi, X_TRAP, level, gate)
    return np.log(emi / cap)


psi_w, vox_w, beta_w = surface_state(VG_WORK)
s_true = fraction_from_depth(X_TRAP)
S_w = s_true + (1 - s_true) * beta_w
slope_channel, slope_gate = [
    (log_ratio_from_rates(VG_WORK + DV, g) - log_ratio_from_rates(VG_WORK - DV, g))
    / (2 * DV) for g in (False, True)]
assert abs(slope_channel * KT + S_w) < 3e-3
assert abs(slope_gate * KT - (1 - S_w)) < 3e-3

# ---- Test 5: counting error of the logarithm of the time ratio ------------
EVENTS = 400
times = rng.exponential(size=(2, 4000, EVENTS)).mean(axis=2)
sigma_sampled = np.std(np.log(times[0] / times[1]))
sigma_log = np.sqrt(2 / EVENTS)
assert abs(sigma_sampled / sigma_log - 1) < 0.06

# ---- Neglected effects, sized for the example -----------------------------
phi_w = solve_stack(VG_WORK)
ec_bulk, v_fb = bulk(TEMP)[4:]
level_w = ec_bulk + TRAP_ABOVE_EC - psi_w - s_true * vox_w
X_DEEP = 2.0
gate_share = {}
for x in (X_TRAP, X_DEEP):
    emit_gate = reservoir_rates(VG_WORK, phi_w, x, level_w, True)[1]
    emit_channel = reservoir_rates(VG_WORK, phi_w, x, level_w, False)[1]
    gate_share[x] = emit_gate / emit_channel
assert gate_share[X_TRAP] < 0.05


def confined_beta(vg):
    """beta with one subband in a triangular well and a 2D density of states.

    This understates confinement: a self-consistent Schroedinger-Poisson solution
    gives beta of about 0.25 at 0.9 V, and a depth misread as about 0.80 nm.
    """
    n_dep = np.sqrt(2 * EPS_SI * ACCEPTORS * psi_w)
    dos = 2 * 0.19 / (np.pi * HBAR2_M)

    def psi_of(ns):
        field = (n_dep + ns / 2) / EPS_SI
        e0 = (HBAR2_M / 2 / 0.916)**(1 / 3) * (9 * np.pi / 8 * field)**(2 / 3)
        return ec_bulk + e0 + KT * np.log(np.expm1(ns / dos / KT))
    ns = brentq(lambda n: v_fb + psi_of(n) + (n_dep + n) / C_OX - vg, 1e-9, 1.0)
    dpsi = (psi_of(ns * 1.001) - psi_of(ns * 0.999)) / (0.002 * ns)
    return dpsi / (dpsi + 1 / C_OX)


def misread_depth(beta_real):
    """Depth read with the classical beta when the real one is beta_real."""
    S_real = s_true + (1 - s_true) * beta_real
    return depth_from_fraction(1 - (1 - S_real) / (1 - beta_w))


beta_deg = surface_state(VG_WORK, degenerate=True)[2]
beta_conf = confined_beta(VG_WORK)
beta_hot = surface_state(VG_WORK, temp=398.0)[2]
S_hot = s_true + (1 - s_true) * beta_hot
span = 0.2
sigma_depth = KT * np.sqrt(2) * sigma_log / span / (1 - beta_w) * EOT

print(f"SiO2, HfO2 thickness: {T_IL:.1f}, {T_HK:.1f} nm; permittivity {K_IL}, {K_HK}")
print(f"equivalent oxide thickness: {EOT:.3f} nm")
print(f"oxide capacitance: {C_OX * const.e * 1e20:.3f} uF/cm2")
print(f"acceptors: {ACCEPTORS * 1e21:.1e} cm^-3; kT: {KT * 1e3:.2f} meV at {TEMP:.0f} K")
print(f"bulk Ec - E_F: {ec_bulk:.3f} eV; flat-band voltage: {v_fb:.3f} V")
print(f"trap depth: {X_TRAP} nm; trap above Ec at flat band: {TRAP_ABOVE_EC} eV")
print(f"electrical depth fraction s: {s_true:.4f}")
print("V_G(V) psi_s(V) V_ox(V) beta  S  E_T-E_F(meV) tau_c/tau_e filled")
for vg in (0.5, 0.7, 0.8, 0.9, 1.0, 1.1):
    psi, vox, beta = surface_state(vg)
    level = ec_bulk + TRAP_ABOVE_EC - psi - s_true * vox
    ratio = 0.5 * np.exp(level / KT)
    S = s_true + (1 - s_true) * beta
    print(f"{vg:.1f} {psi:.4f} {vox:.4f} {beta:.4f} {S:.4f} {level * 1e3:.1f}"
          f" {ratio:.4g} {1 / (1 + ratio):.4f}")
print(f"slope of ln ratio at {VG_WORK} V, formula: {-S_w / KT:.3f} 1/V")
print(f"slope from channel rate integrals: {slope_channel:.3f} 1/V")
print(f"slope from gate rate integrals: {slope_gate:.3f} 1/V")
print(f"C_g/C_ox at {VG_WORK} V: {1 - beta_w:.4f}")
print(f"depth read as S times physical thickness: {S_w * T_OX:.3f} nm")
print(f"depth read electrically, beta ignored: {depth_from_fraction(S_w):.3f} nm")
s_back = 1 - (1 + slope_channel * KT) / (1 - beta_w)
print(f"depth from rate slope, full inversion: {depth_from_fraction(s_back):.3f} nm")
print(f"phonon sum, Huang-Rhys 10: ln ratio {ratio_10:.6f}, formula {formula_10:.6f}")
print(f"phonon sum, Huang-Rhys 20: ln ratio {ratio_20:.6f}, formula {formula_20:.6f}")
print(f"capture rate, Huang-Rhys 10 over 20: {capture_10 / capture_20:.1f}")
print(f"ln ratio with electrons at 450 K, lattice 300 K: {ratio_hot:.4f}")
print(f"four-state dwell ratio: {dwell_ratio:.6f}; weights: {weight_ratio:.6f}")
print(f"largest error of slope law on Poisson grid: {worst_law:.1e}")
print(f"largest beta difference, grid - first integral: {worst_beta:.1e}")
print(f"largest depth error on Poisson grid: {worst_depth:.1e} nm")
print(f"reorganisation energy: {REORG} eV; gate state factor: {GATE_DOS_FACTOR:.0f}")
print(f"emission gate/channel, trap at {X_TRAP} nm: {gate_share[X_TRAP]:.1e}")
print(f"emission gate/channel, trap at {X_DEEP} nm: {gate_share[X_DEEP]:.1e}")
print(f"beta with degenerate electrons: {beta_deg:.4f}")
print(f"depth misread by ignoring degeneracy: {misread_depth(beta_deg):.3f} nm")
print(f"beta with one subband, triangular well: {beta_conf:.4f}")
print(f"depth misread, triangular-well estimate: {misread_depth(beta_conf):.3f} nm")
print(f"at 398 K: beta {beta_hot:.4f}, S {S_hot:.4f}, slope {-S_hot / KB / 398:.3f} 1/V")
print(f"largest shift of ln ratio by 0.05 V drain bias: {0.05 / KT:.2f}")
field_il = vox_w * C_OX / EPS_IL * 10
field_hk = vox_w * C_OX / EPS_HK * 10
print(f"field at {VG_WORK} V: SiO2 {field_il:.2f}, HfO2 {field_hk:.2f} MV/cm")
print(f"error of ln ratio, {EVENTS} pairs: {sigma_log:.4f}; sampled {sigma_sampled:.4f}")
print(f"depth error, two biases {span} V apart: {sigma_depth:.3f} nm")
print("tests ok")
```

Printed output:

```
SiO2, HfO2 thickness: 1.0, 4.0 nm; permittivity 3.9, 20.0
equivalent oxide thickness: 1.780 nm
oxide capacitance: 1.940 uF/cm2
acceptors: 5.0e+17 cm^-3; kT: 25.85 meV at 300 K
bulk Ec - E_F: 1.013 eV; flat-band voltage: -0.713 V
trap depth: 0.6 nm; trap above Ec at flat band: 0.2 eV
electrical depth fraction s: 0.3371
V_G(V) psi_s(V) V_ox(V) beta  S  E_T-E_F(meV) tau_c/tau_e filled
0.5 0.9749 0.2384 0.4334 0.6244 158.0 225.9 0.0044
0.7 1.0256 0.3877 0.1573 0.4414 57.0 4.542 0.1805
0.8 1.0392 0.4741 0.1191 0.4161 14.3 0.8691 0.5350
0.9 1.0499 0.5634 0.0963 0.4009 -26.5 0.1794 0.8479
1.0 1.0587 0.6546 0.0810 0.3908 -66.1 0.03884 0.9626
1.1 1.0662 0.7471 0.0700 0.3835 -104.7 0.008695 0.9914
slope of ln ratio at 0.9 V, formula: -15.508 1/V
slope from channel rate integrals: -15.507 1/V
slope from gate rate integrals: 23.174 1/V
C_g/C_ox at 0.9 V: 0.9037
depth read as S times physical thickness: 2.005 nm
depth read electrically, beta ignored: 0.714 nm
depth from rate slope, full inversion: 0.600 nm
phonon sum, Huang-Rhys 10: ln ratio -0.218078, formula -0.218078
phonon sum, Huang-Rhys 20: ln ratio -0.218078, formula -0.218078
capture rate, Huang-Rhys 10 over 20: 93.1
ln ratio with electrons at 450 K, lattice 300 K: -1.3389
four-state dwell ratio: 2.718282; weights: 2.718282
largest error of slope law on Poisson grid: 8.2e-13
largest beta difference, grid - first integral: 1.5e-05
largest depth error on Poisson grid: 5.4e-12 nm
reorganisation energy: 2.0 eV; gate state factor: 30
emission gate/channel, trap at 0.6 nm: 6.2e-03
emission gate/channel, trap at 2.0 nm: 1.1e+07
beta with degenerate electrons: 0.1376
depth misread by ignoring degeneracy: 0.654 nm
beta with one subband, triangular well: 0.2128
depth misread, triangular-well estimate: 0.752 nm
at 398 K: beta 0.1200, S 0.4166, slope -12.148 1/V
largest shift of ln ratio by 0.05 V drain bias: 1.93
field at 0.9 V: SiO2 3.17, HfO2 0.62 MV/cm
error of ln ratio, 400 pairs: 0.0707; sampled 0.0710
depth error, two biases 0.2 V apart: 0.025 nm
tests ok
```
